**Heikes formula for spin-half small polarons**

The program tests S = −(k_B/e) ln[2(1−c)/c], where S is the Seebeck coefficient of electron polarons, c the occupied fraction of equivalent sites, k_B the Boltzmann constant and e the elementary charge. It asserts that the formula agrees with exact state counts for 100,000 sites and with a zero-current calculation at 300 K and 400 K. In that calculation, hopping rates are integrated over lattice distortions and the chemical potential comes from listing all states of a five-site cluster. For c = 0.01 the output gives S = −455.7 microvolts per kelvin, of which spin supplies 59.7 in magnitude. A control with a softer occupied site asserts that the hopping barrier then re-enters S; with rates weighted as for weak electron transfer, the magnitude rises by 39.0 microvolts per kelvin for a five percent lower frequency. Further assertions cover double occupancy, a second orbital, blocked neighbours and a spread of site energies. For the energy spread, the program gives the change of −μ/T alone, where μ is the chemical potential and T the temperature, and not the full change of S.

## Verification by program

```python
"""
Result under test: electron small polarons with spin 1/2 on a fraction c of
equivalent sites, never two on a site, have the Seebeck coefficient
    S = -(kB/e) ln[2 (1-c)/c].
kB: Boltzmann constant in eV/K; mu: chemical potential from the site energy;
phi: electrostatic electron energy; K: lattice stiffness of an empty site;
K_occ: stiffness of an occupied site. The distortion q is in units of the
displacement at an occupied site, so K and K_occ are energies in eV.
"""
from itertools import product
from math import comb, log, sqrt
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

kB = physical_constants["Boltzmann constant in eV/K"][0]
MICRO = 1e6
c = 0.01
T_use, T_hot = 300.0, 400.0
barrier = 0.20            # eV, rough hopping barrier
cell_volume = 62.0        # cubic angstrom, rough, two cations per cell
frequency_ratio = 0.95    # occupied / empty site vibration frequency
orbital_gap = 0.10        # eV
energy_spread = 0.025     # eV, standard deviation
neighbours = 10

S_heikes = -kB * log(2 * (1 - c) / c) * MICRO

# Explicit list of all states of a five-site cluster.
sites = 5
occupations = np.array(list(product((0, 1, 1, 2), repeat=sites)))
electrons = occupations.sum(axis=1)
doubles = (occupations == 2).sum(axis=1)
counted = np.bincount(electrons[doubles == 0], minlength=sites + 1)
assert list(counted) == [2**n * comb(sites, n) for n in range(sites + 1)]


def cluster_mu(T, U):
    """Chemical potential (eV) giving filling c, by summing all states."""
    def excess(mu):
        weight = np.exp((mu * electrons - U * doubles) / (kB * T))
        return (weight @ electrons) / (weight.sum() * sites) - c
    return brentq(excess, -1.0, 0.0, xtol=1e-14)


# Entropy of adding a polaron, from exact integer counts in a large crystal.
N = 100000
n = round(c * N)
count_above = 2**(n + 1) * comb(N, n + 1)
count_below = 2**(n - 1) * comb(N, n - 1)
S_count = -kB * (log(count_above) - log(count_below)) / 2 * MICRO
# The finite crystal differs by about kB/(2n), or 0.04 microvolt/K.
assert abs(S_count - S_heikes) < 0.06

# Hopping between a left and a right site at different temperatures.
K = 4 * barrier
q = np.linspace(-1.5, 2.5, 8001)


def log_rate_ratio(step, T_left, T_right, K_occ):
    """ln(forward/backward rate); step = phi_right - phi_left in eV.
    Rates are integrals over distortions where both states have equal energy."""
    a, b = (K_occ - K) / 2, -K_occ
    g = step - (a * q**2 + b * q)
    root = np.sqrt(b**2 - 4 * a * g)
    q_right = 2 * g / (-b + root)
    forward = np.exp(-K_occ * (q - 1)**2 / (2 * kB * T_left)
                     - K * q_right**2 / (2 * kB * T_right)) / root
    backward = np.exp(-K * q**2 / (2 * kB * T_left)
                      - K_occ * (q_right - 1)**2 / (2 * kB * T_right)) / root
    return log(forward.sum() / backward.sum())


def vibrational_free_energy(T, K_occ):
    """Occupied minus empty vibrational free energy, by quadrature."""
    occupied = np.exp(-K_occ * (q - 1)**2 / (2 * kB * T)).sum()
    empty = np.exp(-K * q**2 / (2 * kB * T)).sum()
    return -kB * T * log(occupied / empty)


def open_circuit_seebeck(T, K_occ):
    """Zero-current voltage per kelvin at equal filling; also the phi part."""
    T1, T2 = T - 1.0, T + 1.0
    step = brentq(lambda s: log_rate_ratio(s, T1, T2, K_occ),
                  -0.02, 0.02, xtol=1e-14)
    difference = step + cluster_mu(T2, 1000.0) - cluster_mu(T1, 1000.0)
    difference += (vibrational_free_energy(T2, K_occ)
                   - vibrational_free_energy(T1, K_occ))
    return difference / (T2 - T1) * MICRO, step / (T2 - T1) * MICRO


S_open, phi_part = open_circuit_seebeck(T_use, K)
S_open_hot, phi_part_hot = open_circuit_seebeck(T_hot, K)
assert abs(S_open - S_heikes) < 0.01
assert abs(S_open_hot - S_heikes) < 0.01
assert abs(phi_part) < 1e-3 and abs(phi_part_hot) < 1e-3
assert abs(abs(S_heikes) - 456) < 1

# Control: a softer occupied site must bring the barrier back into S.
K_soft = K * frequency_ratio**2
soft_barrier = K * K_soft / (2 * (K + K_soft))
path_energy = K_soft * (q - 1)**2 / 2 + K * q**2 / 2
assert abs(path_energy.min() - soft_barrier) < 1e-6
carried_energy = soft_barrier * (K - K_soft) / (K + K_soft)
soft_energy_part = carried_energy / T_use * MICRO
soft_entropy_part = -kB * log(frequency_ratio) * MICRO
S_soft, _ = open_circuit_seebeck(T_use, K_soft)
soft_change = abs(S_soft) - abs(S_open)
# The estimate leaves out the thermal spread about the lowest crossing and
# the weak-transfer weight 1/root of each crossing. Both are of order
# kB (K-K_soft)/(K+K_soft), a few microvolts/K, and they have opposite signs.
assert abs(soft_change - soft_energy_part - soft_entropy_part) < 3.0
assert soft_change > 10

# Double occupancy without net interaction: the on-site repulsion just cancels
# the energy that two electrons on a site gain from their shared distortion.
# With much weaker repulsion nearly all electrons would pair.
double_change = -cluster_mu(T_use, 0.0) / T_use * MICRO - abs(S_heikes)
assert 0 < double_change < 1

# A second orbital: entropy summed over explicit level probabilities.
# With a gap, this is the change of |S| only if every hop keeps its orbital;
# hops that switch the orbital carry energy and can make it several times larger.
levels = np.exp(-np.array([0.0, orbital_gap]) / (kB * T_use))
probability = levels / levels.sum()
orbital_change = -kB * (probability @ np.log(probability)) * MICRO
degenerate_change = kB * log(2) * MICRO
assert 0 < orbital_change < degenerate_change


# Blocking of ten neighbours: chain with five excluded sites on each side.
def log_growth(log_w):
    chain = [1.0] * 6
    for _ in range(400):
        chain.append(chain[-1] + np.exp(log_w) * chain[-6])
    return log(chain[-1] / chain[-2])


def blocked_filling(log_w):
    h = 1e-4
    return (log_growth(log_w + h) - log_growth(log_w - h)) / (2 * h)


log_w = brentq(lambda x: blocked_filling(x) - c, -7.0, -2.0)
blocking_exact = kB * (log_w - log(c / (1 - c))) * MICRO
blocking_linear = kB * neighbours * c * MICRO
# The linear estimate omits terms of order (neighbours*c)^2.
assert abs(blocking_exact - blocking_linear) < 0.8

# Gaussian site energies: change of -mu/T only.
x = np.linspace(-8, 8, 4001)
gauss = np.exp(-x**2 / 2)
gauss /= gauss.sum()


def spread_filling(mu):
    return gauss @ (2 / (2 + np.exp((energy_spread * x - mu) / (kB * T_use))))


mu_spread = brentq(lambda mu: spread_filling(mu) - c, -1.0, 0.0)
spread_change = -mu_spread / T_use * MICRO - abs(S_heikes)
spread_estimate = energy_spread**2 / (2 * kB * T_use**2) * MICRO
# The estimate assumes a dilute filling even of the lowest sites.
assert abs(spread_change - spread_estimate) < 3

c_high = 1.1 * c
S_c_high = -kB * log(2 * (1 - c_high) / c_high) * MICRO
S_spinless = -kB * log((1 - c) / c) * MICRO
site_density = 2 / (cell_volume * 1e-24)
uV = "microvolt/K"
print(f"Filling c: {c:.2f} polarons per cation site")
print(f"Rough cell volume, two cations: {cell_volume:.0f} cubic angstrom")
print(f"Cation density: {site_density:.2e} cm^-3")
print(f"Polaron density: {c * site_density:.2e} cm^-3")
print(f"Temperatures: {T_use:.0f} and {T_hot:.0f} K")
print(f"Rough hopping barrier: {barrier:.2f} eV")
print(f"kB/e: {kB * MICRO:.3f} {uV}")
print(f"Argument 2(1-c)/c: {2 * (1 - c) / c:.1f} (no unit)")
print(f"Its logarithm: {log(2 * (1 - c) / c):.4f} (no unit)")
print(f"Heikes S, electrons: {S_heikes:.1f} {uV}")
print(f"Spinless S: {S_spinless:.1f} {uV}")
print(f"Spin part of |S|: {degenerate_change:.1f} {uV}")
print(f"S from exact counts, {N} sites: {S_count:.2f} {uV}")
print(f"S from zero current, {T_use:.0f} K: {S_open:.2f} {uV}")
print(f"S from zero current, {T_hot:.0f} K: {S_open_hot:.2f} {uV}")
print(f"Thermovoltage size for 10 K: {abs(S_heikes) * 10 / 1000:.2f} mV")
print("Changes of |S| from neglected effects at 300 K:")
print(f"No net on-site interaction: {double_change:+.2f} {uV}")
print(f"c larger by ten percent: {abs(S_c_high) - abs(S_heikes):+.1f} {uV}")
print(f"Second orbital, degenerate: {degenerate_change:+.1f} {uV}")
print(f"Second orbital, {orbital_gap:.2f} eV up, kept in hops: {orbital_change:+.1f} {uV}")
print(f"Blocked neighbours: {neighbours} sites")
print(f"Blocking, linear estimate: {-blocking_linear:+.1f} {uV}")
print(f"Blocking, countable chain: {-blocking_exact:+.1f} {uV}")
print(f"Site-energy spread: {energy_spread:.3f} eV")
print(f"Spread, change of -mu/T only: {spread_change:+.1f} {uV}")
print(f"Spread, dilute estimate: {spread_estimate:+.1f} {uV}")
print(f"Frequency ratio, occupied/empty: {frequency_ratio:.2f} (no unit)")
print(f"Barrier with softening: {soft_barrier:.4f} eV")
print(f"Energy carried per hop: {carried_energy:.5f} eV")
print(f"Softening, carried-energy part: {soft_energy_part:+.1f} {uV}")
print(f"Softening, entropy part: {soft_entropy_part:+.1f} {uV}")
print(f"Softening, zero-current total: {soft_change:+.1f} {uV}")
print("tests ok")
```

Running it gives:

```
Filling c: 0.01 polarons per cation site
Rough cell volume, two cations: 62 cubic angstrom
Cation density: 3.23e+22 cm^-3
Polaron density: 3.23e+20 cm^-3
Temperatures: 300 and 400 K
Rough hopping barrier: 0.20 eV
kB/e: 86.173 microvolt/K
Argument 2(1-c)/c: 198.0 (no unit)
Its logarithm: 5.2883 (no unit)
Heikes S, electrons: -455.7 microvolt/K
Spinless S: -396.0 microvolt/K
Spin part of |S|: 59.7 microvolt/K
S from exact counts, 100000 sites: -455.66 microvolt/K
S from zero current, 300 K: -455.71 microvolt/K
S from zero current, 400 K: -455.71 microvolt/K
Thermovoltage size for 10 K: 4.56 mV
Changes of |S| from neglected effects at 300 K:
No net on-site interaction: +0.43 microvolt/K
c larger by ten percent: -8.3 microvolt/K
Second orbital, degenerate: +59.7 microvolt/K
Second orbital, 0.10 eV up, kept in hops: +8.6 microvolt/K
Blocked neighbours: 10 sites
Blocking, linear estimate: -8.6 microvolt/K
Blocking, countable chain: -9.0 microvolt/K
Site-energy spread: 0.025 eV
Spread, change of -mu/T only: +39.0 microvolt/K
Spread, dilute estimate: +40.3 microvolt/K
Frequency ratio, occupied/empty: 0.95 (no unit)
Barrier with softening: 0.1898 eV
Energy carried per hop: 0.00972 eV
Softening, carried-energy part: +32.4 microvolt/K
Softening, entropy part: +4.4 microvolt/K
Softening, zero-current total: +39.0 microvolt/K
tests ok
```
